Question: Why do ion beams aimed along a slot seem to widen it faster than they lengthen it?

I am modelling the lengthening of slots in a carbon mask by two opposed oxygen ion beams of equal dose, both tilted along the slot. Each beam has a Gaussian azimuth spread with a standard deviation of 3°. I want each end wall to recede by 10 nm. For the model I assume a carbon line 20 nm wide between neighbouring slots, and I assume Y_side/Y_end = 0.5, where Y is the volume removed per incident ion. My formula for the ratio of side-wall to end-wall displacement is

r = s √(2/π) Y_side/Y_end.

With s = 3 I get r = 1.20, and the slots merge. Is the formula at fault?

Answer

The formula holds to leading order in s, with s in radians. Your result is wrong because the spread went in as a number of degrees.

The wrong attempt

Here is the faulty calculation in full. Let G be the number of ions per unit area reaching a side wall divided by that reaching an end wall, and let Δ be the displacement of one wall.

(A) r = G Y_side/Y_end, with G ≈ s √(2/π)

(B) G = 3 × 0.798 = 2.39 (wrong)

(C) r = 2.39 × 0.5 = 1.20 (wrong)

(D) Δ_side = r Δ_end = 12.0 nm (wrong)

The carbon line is etched from both faces, so it would lose 23.9 nm, more than its whole width.

The symptom

G > 1 says that a side wall collects more ions per unit area than an end wall. But an ion at azimuth φ from the slot axis contributes to side and end walls in the proportion |sin φ| : |cos φ|. It favours the side walls only when it is more than 45° off the axis, which here is 15 standard deviations.

Worse, s √(2/π) stands for the beam average of |sin φ|, as derived below. Line (B) therefore gives the value 2.39 to the average of a quantity that cannot exceed 1.

The faulty line

It is (B). Line (A) rests on sin φ ≈ φ, which requires radians. For an angle of a degrees the expansion is sin(πa/180) ≈ πa/180. Dropping the factor π/180 turns your narrow beam into one with a spread of 3 rad, or 172°, which also violates the small-spread premise of (A).

The mended derivation

Put x along the slot, y across it and z along the wafer normal. Take the walls as flat and vertical, neglect shadowing and reflections, and let direct ion impact be the sole cause of wall motion. All ions have the same tilt θ from the normal, with 0 < θ < π/2. Each beam delivers a dose Φ, counted per unit area perpendicular to the ions' flight. The flight directions in the two beams are

d± = (±sin θ cos φ, ±sin θ sin φ, −cos θ),

where φ, in radians, has the density

p(φ) = exp(−φ²/(2s²)) / (s √(2π)), with s ≪ 1.

Write ⟨…⟩ for the average over p. A wall whose unit normal m points into the carbon receives Φ ⟨max(d·m, 0)⟩ ions per unit area from a beam of direction d.

For an end wall, m = (1, 0, 0). Since max(u, 0) + max(−u, 0) = |u|, the two beams together give

N_end = Φ sin θ ⟨|cos φ|⟩.

For a side wall, m = (0, 1, 0). Half of each beam heads towards it, and the sum is

N_side = Φ sin θ ⟨|sin φ|⟩.

The opposite walls receive the same doses by symmetry. Each wall recedes by Δ = Y N, where Y is averaged over the ions striking that wall and so includes the effect of their angles of incidence. The factor Φ sin θ cancels in the ratio:

r = G Y_side/Y_end, with G = ⟨|sin φ|⟩ / ⟨|cos φ|⟩.

The Gaussian moments are

⟨|φ|⟩ = s √(2/π), ⟨φ²⟩ = s², ⟨|φ|³⟩ = 2s³ √(2/π).

Expanding the sine and cosine gives

⟨|sin φ|⟩ = s √(2/π) (1 − s²/3 + …),

⟨|cos φ|⟩ = 1 − s²/2 + …,

G = s √(2/π) (1 + s²/6 + …).

To leading order, then,

r = s √(2/π) Y_side/Y_end, with s in radians.

The size of the error

Your spread is s = 3 × π/180 = 0.0524 rad. With your assumed yield ratio and line width, the model gives:

• Ion dose ratio G: 0.0418, instead of the wrong 2.39.
• Displacement ratio r: 0.0209, instead of 1.20.
• Recession of each side wall: 0.209 nm, instead of 12.0 nm.
• Widening of the slot: 0.418 nm, instead of 23.9 nm.

Every wrong entry is too large by the factor 180/π = 57.3, whatever yield ratio is assumed. The small-angle expansion contributes far less: numerical integration of the two averages gives G = 0.04180 against the leading-order 0.04178, a difference of 0.046 %, in agreement with the term s²/6.

In this model each slot grows by 20 nm in length and 0.418 nm in width. The carbon line keeps 19.6 nm of its 20 nm, and the slots stay separate.